# Core-Level Shifts on Cooling: Source-Induced Photovoltage at a Fixed Schottky Barrier

A thin metal layer lies on lightly doped n-type GaAs. Photoemission at room temperature places the interface Fermi level deep in the gap. The sample is cooled, and the semiconductor core levels move by several tenths of an electronvolt to higher binding energy, as they would if the band bending were disappearing. Has the interface Fermi level become unpinned?

The core-level shift cannot answer this by itself, because the light that ejects the photoelectrons also creates electron-hole pairs. The field of the contact separates them and charges the metal. The example below has a barrier that never changes, yet its core levels move by 0.55 eV on cooling.

## The counter-example

**What is measured.** The back contact is ohmic and grounded, and its Fermi level $E_F$ is the zero of the binding-energy scale. The metal layer is electrically isolated. The barrier $B$ is the energy from the metal's own Fermi level $E_{Fm}$ up to the conduction-band edge at the interface. "Pinned" here means that $B$ is fixed.

In n-type material the bands bend upward toward the metal. Holes drift to the metal and electrons to the bulk, so the metal becomes positive and its electron energies fall. Let $V>0$ be the photovoltage times the elementary charge $q$, an energy with the same number in eV as the voltage in volts. Then

$$E_{Fm}=E_F-V,\qquad E_c(0)=E_{Fm}+B=E_F+B-V .$$

An observer who takes the grounded level for that of the metal reads the apparent barrier

$$B_{app}=E_c(0)-E_F=B-V. \tag{1}$$

If a core level lies $D$ below the interface conduction edge, its binding energy is

$$E_b=E_F-[E_c(0)-D]=D-B+V. \tag{2}$$

At fixed $D$ and $B$ it rises by exactly the photovoltage.

**The current that limits the charging.** Take first a contact whose return current is thermionic: electrons from the semiconductor pass over the barrier top into the metal. The electron Fermi level is assumed flat through the depletion layer, so the top lies $B-V$ above it. Since $B-V\gg kT$, the Fermi function becomes a Boltzmann factor. With two spin states per phase-space volume $h^3$ and an isotropic mass $m$,

$$J_{s\to m}=\frac{2q}{h^3}e^{-(B-V)/kT}\int_{p_z>0}\frac{p_z}{m}\,e^{-p^2/2mkT}\,d^3p .$$

The two transverse integrals give $2\pi mkT$. The longitudinal one is $\int_0^\infty (p_z/m)e^{-p_z^2/2mkT}dp_z=kT$. Hence

$$J_{s\to m}=A^*T^2e^{-(B-V)/kT},\qquad A^*=\frac{4\pi qmk^2}{h^3}.$$

Electrons leaving the metal always face the height $B$. Their current does not depend on $V$, and it must cancel $J_{s\to m}$ at $V=0$. The net return current is therefore

$$J_r=J_0\left(e^{V/kT}-1\right),\qquad J_0=A^*T^2e^{-B/kT}. \tag{3}$$

**The steady state.** Let $J$ be the hole current density that the source drives into the metal. An isolated metal stops charging when $J=J_r$, so

$$V=kT\ln\left(1+\frac{J}{J_0}\right). \tag{4}$$

Insert this in (1) and write $B=-kT\ln e^{-B/kT}$:

$$B_{app}=-kT\ln\left[e^{-B/kT}\left(1+\frac{J}{J_0}\right)\right]
=-kT\ln\left[e^{-B/kT}+\frac{J}{A^*T^2}\right]. \tag{5}$$

The last step uses $e^{-B/kT}/J_0=1/(A^*T^2)$.

**Numbers.** Take $B=0.80$ eV, $m=0.067\,m_e$ and a donor density of $10^{16}$ cm⁻³. The source delivers $10^{12}$ photons cm⁻² s⁻¹ at 100 eV. At 4.2 eV per pair, each photon makes $100/4.2=23.8$ pairs. If every hole reaches the metal,

$$J=(1.602\times10^{-19})(10^{12})(23.8)=3.81\times10^{-6}\ \text{A/cm}^2 .$$

With $A^*=8.05$ A cm⁻² K⁻², $J_0=2.63\times10^{-8}$ A/cm² at 300 K, and

$$V=25.85\ \text{meV}\times\ln(1+145)=0.129\ \text{eV},\qquad B_{app}=0.671\ \text{eV}.$$

At 60 K, $J_0=1.84\times10^{-63}$ A/cm². The formal size of this number means that thermionic return is absent until the photovoltage has lowered the barrier:

$$V=5.17\ \text{meV}\times\ln(2.07\times10^{57})=0.682\ \text{eV},\qquad B_{app}=0.118\ \text{eV}.$$

The core levels have moved by 0.554 eV while $B$ stayed at 0.80 eV. The room-temperature reading was already 0.13 eV too low, so it is not a safe reference for this ideal contact.

**Is there time for this?** At 60 K almost no charge returns during most of the charging. The charge needed is that of the donors neutralised as the depletion layer shrinks. In the dark the bending is 0.790 eV and the width 336 nm. When $V$ reaches 90% of its final value, 0.614 eV, the bending is 0.176 eV. The width varies as the square root of the bending and is then $336\sqrt{0.176/0.790}=159$ nm. The time is

$$t=\frac{qN\,\Delta W}{J}=\frac{(1.602\times10^{-19})(10^{16})(1.77\times10^{-5})}{3.81\times10^{-6}}\ \text{s}\approx7.4\ \text{ms}.$$

Integrating the charging equation in time gives 7.44 ms. A spectrum recorded over seconds sees the charged state.

## What the cold reading contains

When $J\gg J_0$, the first term in the bracket of (5) is negligible and

$$B_{app}\simeq kT\ln\frac{A^*T^2}{J}. \tag{6}$$

The barrier has dropped out. At 60 K, true barriers of 0.6, 0.8 and 1.0 eV all give the reading 0.1176 eV. In this regime the core-level position measures the source and the temperature, not the interface. The opposite regime, $J\ll J_0$, gives $V\simeq kTJ/J_0$ and an almost correct reading. The two meet at $J=J_0$, which for the example is 353 K, above room temperature.

The distance from flat band can be found in the same way. Let $F$ be the bulk Fermi level measured from the bulk conduction edge. The remaining bending is $U=E_c(0)-E_{c,bulk}=B_{app}+F$. For a nondegenerate bulk, $n=N_ce^{F/kT}$ with $N_c=2(2\pi mkT/h^2)^{3/2}$, so $F=kT\ln(n/N_c)$. Define $v=\sqrt{kT/2\pi m}$. Then

$$qN_cv=\frac{2q(2\pi mkT)^{3/2}}{h^3}\left(\frac{kT}{2\pi m}\right)^{1/2}=\frac{4\pi qmk^2T^2}{h^3}=A^*T^2,$$

and adding $F$ to (6) gives

$$U\simeq kT\ln\frac{A^*T^2\,n}{J\,N_c}=kT\ln\frac{qnv}{J}. \tag{7}$$

The quantity $qnv$ is the current of bulk electrons striking the interface at flat band. The bands flatten until just enough of these electrons can climb the remaining slope to balance $J$. If the donors are treated as isolated hydrogen-like centres, about half are ionised at 60 K, with $n=5.42\times10^{15}$ cm⁻³ and $v=4.65\times10^{6}$ cm/s. Thus $qnv\approx4.0\times10^3$ A/cm² and $U\approx0.107$ eV. At this density neighbouring donors begin to overlap and more of them may be ionised, but even full ionisation would raise $U$ by only 3 meV. The bands are close to flat but not flat. Equation (7) requires $qnv\gg J$, and it fails if freeze-out removes the bulk electrons.

## The general statement and its proof

The thermionic law made the example explicit, but the conclusion does not depend on it.

**Statement.** Let the source drive a current $J_g(V)>0$ into an isolated metal layer, and let $J_r(V)$ be the total return current, including any leak. Suppose that both are continuous, that $J_g$ does not increase with $V$, that $J_r$ increases strictly from $J_r(0)=0$, and that $J_r$ exceeds $J_g$ at some $V_1$ before flat band. Then:

1. There is one steady photovoltage between 0 and $V_1$, and the contact charges toward it.
2. Between two temperatures the core level shifts by $\Delta E_b=\Delta D-\Delta B+\Delta V$. The core-level shift alone does not determine $\Delta B$.
3. The core binding energy measured from the metal's own Fermi edge is $D-B$, whatever the photovoltage.

**Proof.** Let $G(V)=J_r(V)-J_g(V)$. It is continuous and strictly increasing, with $G(0)<0$ and $G(V_1)>0$, so it has one zero $V_s$ in this interval. With a differential capacitance $C>0$ per area, charge conservation reads

$$\frac{C}{q}\frac{dV}{dt}=J_g-J_r=-G(V).$$

Below $V_s$ the right side is positive and $V$ rises; above it $V$ falls. This proves the first part. The second is the difference of (2) between the two temperatures. For a given shift $S$ and known $\Delta D$, every pair with $\Delta V-\Delta B=S-\Delta D$ fits the data. One such pair has $\Delta B=0$, and the example shows that it can be physically realised. For the third part, the metal edge appears at binding energy $E_F-E_{Fm}=V$. Subtracting this from (2) leaves $D-B$. ∎

The statement cuts both ways: a shift toward flat band does not disprove unpinning either. It leaves the question open until $V$ is known.

**Direction of the shift.** For the thermionic contact at fixed $B$ and $J$, $V$ rises on cooling whenever $J\le A^*T^2$, a condition met here by many orders of magnitude. Put $r=J/J_0=(J/A^*T^2)e^{B/kT}$. Since $dr/dT=-(r/T)(2+B/kT)$, equation (4) gives

$$\frac1k\frac{dV}{dT}=\ln(1+r)-\frac{r}{1+r}\left(2+\frac{B}{kT}\right).$$

Multiply by $1+r$ and use $\ln(1+r)\le r$ in one of the two resulting terms:

$$\frac{1+r}{k}\frac{dV}{dT}\le r\left[\ln(1+r)-1-\frac{B}{kT}\right].$$

The condition on $J$ gives $r\le e^{B/kT}$, hence $1+r\le2e^{B/kT}$ and $\ln(1+r)\le\ln2+B/kT$. The bracket is at most $\ln2-1<0$, so $V$ grows as $T$ falls.

On p-type material the signs reverse. Electrons charge the metal negatively and the core levels move to lower binding energy, again toward flat band. Levels on n- and p-type samples can therefore move apart on cooling with both barriers fixed.

## A second case: heavy doping

Suppose the shift is found to be smaller on heavily doped material. This might suggest that doping controls the pinning, but tunnelling gives the same trend at a fixed barrier.

Measure $y$ from the bulk edge of the depletion layer toward the metal. The band edge is $E_c=Uy^2/W^2$, with $W^2=2\varepsilon U/(q^2N)$ and $\varepsilon$ the permittivity. In the WKB approximation an electron of longitudinal energy $E<U$ is transmitted with probability $e^{-\theta}$. With $y=Ws$ and $\eta=E/U$,

$$\theta=\frac{2}{\hbar}\int\sqrt{2m(E_c-E)}\,dy=\frac{2W\sqrt{2mU}}{\hbar}\int_{\sqrt\eta}^{1}\sqrt{s^2-\eta}\,ds .$$

The integral is $\tfrac12\left[\sqrt{1-\eta}-\eta\ln\frac{1+\sqrt{1-\eta}}{\sqrt\eta}\right]$, and $W\sqrt{2mU}=(2U/q)\sqrt{m\varepsilon/N}$. Therefore

$$\theta=\frac{U}{E_{00}}\left[\sqrt{1-\eta}-\eta\ln\frac{1+\sqrt{1-\eta}}{\sqrt\eta}\right],\qquad E_{00}=\frac{q\hbar}{2}\sqrt{\frac{N}{m\varepsilon}} .$$

Integrating the Fermi functions of the two sides over transverse momentum gives the net current

$$J_r=\frac{A^*T}{k}\int_0^\infty e^{-\theta}\ln\frac{1+e^{(F-E)/kT}}{1+e^{(F-V-E)/kT}}\,dE,$$

with $\theta=0$ above the top. This current meets the conditions of the general statement. Because $U/W^2=q^2N/2\varepsilon$ does not depend on $V$, raising $V$ merely cuts the parabola off at a smaller $y$. The tunnelling path shortens, and the logarithm grows as well, so $J_r$ increases. It vanishes at $V=0$, where the logarithm is zero, and it reaches $J$ before flat band in every case of the table below.

Keep $B=0.80$ eV and the same source, and change the doping alone:

| Doping (cm⁻³) | $E_{00}$ (meV) | $V$ at 300 K (eV) | $V$ at 60 K (eV) | Shift (eV) |
|---|---:|---:|---:|---:|
| $10^{16}$ | 2.0 | 0.111 | 0.667 | 0.557 |
| $10^{18}$ | 20.0 | 0.002 | 0.235 | 0.234 |

Electrons tunnel through the narrower barrier and discharge the metal before the bands flatten. In this model the cold readings are 0.13 and 0.57 eV for identical barriers. The heavy-doping values show the trend, not accurate numbers for GaAs. Electrons there tunnel far below the conduction edge, where the band-edge mass makes the wave decay too fast. A two-band dispersion with the GaAs gap lowers the cold $V$ from 0.235 to 0.16–0.17 eV, and image force lowers it by about 0.01 eV more. One correction acts the other way: the bulk is degenerate, so its electrons spill into the edge of the depletion layer and weaken the field below that of the abrupt parabola, which raises the cold $V$ by about 0.03 eV. With all three the cold $V$ is about 0.19 eV, so the trend stands. At the lighter doping, tunnelling in this approximation lowers $V$ by 18 meV at 300 K and by 15 meV at 60 K. These nearly cancel in the difference, which is why the calculated shift hardly differs from the thermionic 0.554 eV. The close agreement should not be relied on: at 300 K most of the extra current passes just below the barrier top, where $\theta$ is small and the WKB form is rough.

## Measurements that decide

**The metal Fermi edge.** In the thermionic example at 60 K it lies 0.682 eV below the grounded Fermi level. Adding this to the apparent barrier gives $0.118+0.682=0.800$ eV, the true value. If the barrier itself had fallen with no photovoltage, the metal edge would have stayed at the grounded level. A metal core level can replace the edge if its distance from the metal's Fermi level is unchanged. A layer too thin to show a metallic edge lacks this direct reference.

**Grounding the layer.** A leak of resistance-area product $R$ adds a return current $V/(qR)$. At 60 K, $R=10^3$ Ω cm² holds the photovoltage to $JR=3.8$ mV, and $10^5$ Ω cm² leaves 0.38 V. At $10^7$ Ω cm² the full 0.682 V remains. A shift caused by photovoltage disappears on good grounding; a change of $B$ does not. The ground must reach every illuminated part of the layer, since disconnected islands stay charged. The photocurrent now flows round the circuit, so the voltage drop in the semiconductor and back contact must also be small.

**Changing the flux.** For an isolated, lightly doped contact, (6) says that a tenfold increase in flux moves the cold levels by only $kT\ln10=11.9$ meV at 60 K. Tunnelling at heavy doping or a leak can make the response much larger: with the leak of $10^5$ Ω cm² the same increase moves them by 0.31 eV. The isolated contact is the difficult case. A factor of two moves them by 3.6 meV, which is easily missed. A spectrum that looks independent of flux is therefore weak evidence against a photovoltage of 0.68 V.

## The model beside a real contact

The GaAs mass, the permittivity of 12.9 and the pair energy are rough typical values, and 0.8 eV is a typical size for a metal barrier on n-GaAs. Source flux varies by orders of magnitude between instruments. The assumption most exposed in a real sample is perfect isolation: the leak of $10^5$ Ω cm² alone cuts the 60 K photovoltage from 0.68 to 0.38 V. Incomplete hole collection matters less, since collecting one hole in ten raises the cold reading by 12 meV.

The gap of GaAs widens by about 0.09 eV between 300 and 60 K. If the core level keeps its distance from the valence edge, $D$ grows by this amount. The cold $B_{app}$ does not depend on $B$, so the predicted core shift becomes about $0.55+0.09=0.64$ eV, whether or not $B$ itself changes slightly with the gap on cooling.

For the lightly doped example the other corrections are smaller. Image-force lowering is 23 meV in the dark interface field of 0.047 MV/cm, and less when the bands flatten. The bands bend by 2.8 meV within an escape depth of 0.6 nm. At $10^{18}$ cm⁻³ the dark field is ten times larger, and these two corrections grow to 74 and 29 meV. The bending within the escape depth also shrinks as the bands flatten, by about 2 meV at light and 4 meV at heavy doping at 60 K, so a measured core level follows $D-B$ from the metal edge only to this accuracy. The estimates that follow are again for light doping. For a carrier lifetime of 1 ns, recombination in the depletion layer returns at most about 2% of $J$ at 300 K, the value obtained by applying the peak rate of a midgap centre across the whole width. The rate peaks only in a thin slice where electron and hole densities are equal, and integrated across the layer it gives about 0.1%. At 60 K it is negligible. Emitted electrons add 0.4% to $J$ at a yield of 0.1 electron per photon. None of these restores the cold reading to 0.80 eV. The numerical output below gives the intermediate temperatures.

## Values computed for the example and the checks

```
True barrier, held fixed: 0.80 eV
Light doping: 1e+16 cm^-3; heavy doping: 1e+18 cm^-3
Effective mass: 0.067 m_e; permittivity: 12.9
Photon flux: 1e+12 cm^-2 s^-1 at 100 eV
Energy per pair: 4.2 eV; pairs per photon: 23.8
Photocurrent density J: 3.81e-06 A/cm2
Richardson constant: 8.05 A/cm2/K2
Thermionic model: T, kT, J0, photovoltage, apparent barrier
  300 K: 25.85 meV, 2.63e-08 A/cm2, 0.129 V, 0.671 eV
  200 K: 17.23 meV, 2.23e-15 A/cm2, 0.366 V, 0.434 eV
  150 K: 12.93 meV, 2.39e-22 A/cm2, 0.482 V, 0.318 eV
  100 K: 8.62 meV, 3.87e-36 A/cm2, 0.595 V, 0.205 eV
  60 K: 5.17 meV, 1.84e-63 A/cm2, 0.682 V, 0.118 eV
Core-level shift, 300 K to 60 K: 0.554 eV
Crossover temperature J0 = J: 353 K
Time to 90% of photovoltage at 300 K: 1.38 ms
Time to 90% of photovoltage at 60 K: 7.44 ms
Reading at 60 K for true barrier 0.6 eV: 0.1176 eV
Reading at 60 K for true barrier 0.8 eV: 0.1176 eV
Reading at 60 K for true barrier 1.0 eV: 0.1176 eV
Bulk electron density at 60 K: 5.42e+15 cm^-3
Hydrogenic donor binding energy: 5.48 meV
Bulk Fermi level from band edge at 60 K: -9.9 meV
Emission velocity at 60 K: 4.65e+06 cm/s
Band bending at 60 K, dark: 0.790 eV; lit: 0.108 eV
Lit band bending from density formula: 0.107 eV
Shift for tenfold flux at 60 K: 11.9 meV
Photovoltage at 60 K with leak 1e+03 ohm cm2: 0.0038 V
Photovoltage at 60 K with leak 1e+05 ohm cm2: 0.3815 V
Photovoltage at 60 K with leak 1e+07 ohm cm2: 0.6823 V
Tunnelling loss of V at 60 K, 1e+14 cm^-3: 1.95 meV; straight-sided top: 1.96 meV
Tunnelling loss of V at 60 K, 1e+10 cm^-3: 0.06 meV
With tunnelling: doping, E00, V at 300 K, V at 60 K, cooling shift
  1e+16 cm^-3: 2.00 meV, 0.111 V, 0.667 V, 0.557 eV
  1e+18 cm^-3: 19.97 meV, 0.002 V, 0.235 V, 0.234 eV
Heavy-doping Fermi level above band edge, 60 K: 54.0 meV
Neglected effects, light doping:
  tunnelling change of V at 60 K: -14.9 meV
  gap increase, 300 K to 60 K: 89 meV
  dark interface field at 60 K: 0.047 MV/cm
  image-force lowering in that field: 23 meV
  bending within 0.6 nm escape depth: 2.8 meV
  depletion width at 60 K, dark: 336 nm; lit: 124 nm
  emitted current / J at yield 0.1: 0.42 %
  recombination current / J at 300 K, 1 ns lifetime: 1.6e-02
  recombination current / J at 60 K, 1 ns lifetime: 6.8e-28
```
